# Pair-creation threshold of a conduction quasiparticle with equal parabolic masses: a numerical check

```python
"""Pair-creation threshold of a conduction quasiparticle.

Result under test: for equal parabolic electron and hole masses and a direct
gap Eg, with all particles in a single valley, the decay e -> e + e + h starts
at kinetic energy K = 1.5 Eg. Several anisotropic valleys can lower this onset.
K is measured from the conduction edge, k from the band extremum.
Units: eV and nm; masses in free-electron masses. The material parameters are
rough values in the regime of lead selenide, not a fitted parameter set.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(7)
A = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18       # hbar^2/2m0, eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9    # e^2/(4 pi eps0), eV nm
RYD = sc.value("Rydberg constant times hc in eV")

gap, mass, temperature = 0.28, 0.07, 300.0
eps_inf, eps_static, phonon = 23.0, 200.0, 0.017
lattice, mass_ratio, remote_share = 0.61, 2.0, 0.25
kT = sc.k * temperature / sc.e


def parabola(m):
    return lambda k: A * np.dot(k, k) / m


def least_energy(total, bands):
    """Minimize the summed energy of particles with fixed total momentum."""
    n = len(bands)

    def split(x):
        free = x.reshape(n - 1, 3)
        return np.vstack([free, total - free.sum(axis=0)])

    def energy(x):
        return sum(band(k) for band, k in zip(bands, split(x)))

    start = rng.normal(size=3 * (n - 1)) * 0.5
    res = minimize(energy, start, method="BFGS", options={"gtol": 1e-7})
    return res.fun, split(res.x)


def threshold(initial, finals, cost, direction, kmax=5.0):
    """Lowest initial energy that pays for cost plus final motion."""
    d = np.asarray(direction, float)
    d = d / np.linalg.norm(d)

    def surplus(k):
        return initial(k * d) - cost - least_energy(k * d, finals)[0]

    k = brentq(surplus, 0.01, kmax, xtol=1e-11)
    return initial(k * d), k


# GW convolution: single poles, finite broadening eta on every pole.
eta, omega, pair_pole = 0.1, 1.7, 0.8
freq = np.arange(-2000.0, 2000.0, 0.01)
W = 1 / (freq - pair_pole + 1j * eta) - 1 / (freq + pair_pole - 1j * eta)
for level, side in ((0.4, 1), (-1.0, -1)):
    G = 1 / (omega + freq - level + side * 1j * eta)
    integral = 1j / (2 * np.pi) * np.sum(G * W) * 0.01
    pole = 1 / (omega - level - side * pair_pole + side * 2j * eta)
    assert abs(integral - pole) < 1e-5

# Threshold by unrestricted minimization over final momenta.
band = parabola(mass)
K_th, k_th = threshold(band, [band] * 3, gap, [1, 2, 3])
assert abs(K_th / gap - 1.5) < 1e-6
k_vec = np.array([k_th, 0, 0])
E_final, shares = least_energy(k_vec, [band] * 3)
assert np.allclose(shares, k_vec / 3, atol=1e-4)
assert abs(E_final - K_th / 3) < 1e-8
q_th = np.linalg.norm(k_vec - shares[0])

# Unequal masses.
heavy_hole = 0.20
K_uneq, _ = threshold(band, [band, band, parabola(heavy_hole)], gap, [1, 0, 0])
assert abs(K_uneq / gap - (2 * mass + heavy_hole) / (mass + heavy_hole)) < 1e-6

# Pair continuum edge at a given momentum transfer.
q_test = np.array([0.3, -0.5, 0.2])
edge = least_energy(q_test, [band, band])[0]
assert abs(edge - A * q_test @ q_test / (2 * mass)) < 1e-8


# Phase space in units hbar^2/2m = 1 and Eg = 1.
def excess(K):
    return 2 * K / 3 - 1


def phase_space_quadrature(K, n=3000):
    """Integrate pair density over momentum transfer in the lab frame."""
    k = np.sqrt(K)
    q = (np.arange(n) + 0.5) * 2 * k / n
    c = (np.arange(n) + 0.5) / n
    total = 0.0
    for block in np.array_split(q, 10):
        qq = block[:, None]
        room = 2 * k * qq * c - 1.5 * qq**2 - 1
        total += np.sum(qq**2 * np.sqrt(np.maximum(room, 0) / 2))
    return total * 2 * np.pi**2 * (2 * k / n) / n


onset = {K: phase_space_quadrature(K) for K in (1.4, 1.6, 2.0, 2.5)}
assert onset[1.4] == 0
for K in (1.6, 2.0, 2.5):
    law = np.pi**3 * excess(K)**2 / (6 * np.sqrt(3))
    assert abs(onset[K] / law - 1) < 5e-3   # midpoint grid at a sharp edge

for K in (2.0, 3.0):   # count final states directly in six dimensions
    k = np.array([np.sqrt(K), 0, 0])
    half = 1.1 * np.sqrt(2 * excess(K) / 3)
    hits, samples = 0, 0
    for _ in range(5):
        x = rng.uniform(-half, half, size=(400000, 2, 3)) + k / 3
        hole = k - x.sum(axis=1)
        final = np.sum(x**2, axis=(1, 2)) + np.sum(hole**2, axis=1)
        hits += np.count_nonzero(final < K - 1)
        samples += len(x)
    volume = hits / samples * (2 * half)**6
    law = np.pi**3 * excess(K)**3 / (18 * np.sqrt(3))
    assert abs(volume / law - 1) < 0.02     # sampling error is about 0.4%

# Exciton: lowest radial state, then electron plus mobile exciton.
mu = mass / 2
bohr = 2 * A * eps_inf / (COUL * mu)
step = 15 * bohr / 6000
r = step * np.arange(1, 6000)
kin = A / mu / step**2
level = eigh_tridiagonal(2 * kin - COUL / (eps_inf * r),
                         -kin * np.ones(len(r) - 1), select="i",
                         select_range=(0, 0), eigvals_only=True)[0]
binding = -level
assert abs(binding / (RYD * mu / eps_inf**2) - 1) < 1e-3
K_exc, _ = threshold(band, [band, parabola(2 * mass)], gap - binding, [1, 0, 0])
assert abs(K_exc - 1.5 * (gap - binding)) < 1e-7


# Nonparabolic mirror bands; share is the remote-band part of 1/m.
def curved(share):
    def energy(k):
        s = A * np.dot(k, k) / mass
        return share * s + np.sqrt(gap**2 / 4 + (1 - share) * s * gap) - gap / 2
    return energy


def curved_threshold(share):
    e = curved(share)
    k = brentq(lambda x: e(x) - 3 * e(x / 3) - gap, 0.01, 50)
    return e(k), k


K_curved = {f: curved_threshold(f)[0] for f in (1.0, 0.5, remote_share, 0.1)}
assert abs(K_curved[1.0] / gap - 1.5) < 1e-9
e_curved = curved(remote_share)
K_direct, _ = threshold(e_curved, [e_curved] * 3, gap, [1, 1, 0], kmax=10)
assert abs(K_direct - K_curved[remote_share]) < 1e-6
dirac = curved(0.0)
deficits = []
for k in np.geomspace(0.01, 50, 60):
    vec = np.array([k, 0, 0])
    equal = 3 * dirac(vec / 3)
    if k < 5:
        assert abs(least_energy(vec, [dirac] * 3)[0] - equal) < 1e-6
    deficits.append(gap + equal - dirac(vec))
assert min(deficits) > 0

# Four L valleys: enumerate all crystal-momentum-conserving final valleys.
L = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / 2
m_t = mass / mass_ratio**(1 / 3)
m_l = mass_ratio * m_t
tensors = [m_t * np.eye(3) + (m_l - m_t) * np.outer(v, v) / (v @ v) for v in L]


def tensor_band(M):
    inv = np.linalg.inv(M)
    return lambda k: A * k @ inv @ k


channels = {}
for a, b, c in itertools.product(range(4), repeat=3):
    G = L[a] + L[b] - L[c] - L[0]
    if a <= b and np.all(G == np.round(G)) and len(set(G.astype(int) % 2)) == 1:
        vals, vecs = eigh(tensors[a] + tensors[b] + tensors[c], tensors[0])
        channels[a, b, c] = (gap / (1 - 1 / vals[-1]), tensors[0] @ vecs[:, -1])
assert abs(channels[0, 0, 0][0] / gap - 1.5) < 1e-9
best = min(channels, key=lambda key: channels[key][0])
K_valley, best_direction = channels[best]
first = tensor_band(tensors[0])
finals = [tensor_band(tensors[i]) for i in best]
assert abs(threshold(first, finals, gap, best_direction)[0] - K_valley) < 1e-6
for d in rng.normal(size=(6, 3)):
    d /= np.linalg.norm(d)
    ratio = least_energy(d, finals)[0] / first(d)
    assert ratio >= 1 - gap / K_valley - 1e-6
distinct = channels[1, 2, 3][0]

# Polar-phonon emission at the pair threshold, by angular integration.
k_out = np.sqrt((K_th - phonon) * mass / A)
polar = 1 / eps_inf - 1 / eps_static
coupling = 2 * np.pi * COUL * phonon * polar
angular = quad(lambda c: 1 / (k_th**2 + k_out**2 - 2 * k_th * k_out * c),
               -1, 1, epsabs=1e-11, limit=200)[0]
phonon_width = coupling * k_out * mass / (2 * A) * angular / (2 * np.pi)
frohlich = COUL * polar * np.sqrt(mass / (4 * A * phonon))
closed = (2 * frohlich * phonon * np.sqrt(phonon / K_th)
          * np.arcsinh(np.sqrt(K_th / phonon - 1)))
assert abs(phonon_width / closed - 1) < 1e-7
phonon_number = 1 / np.expm1(phonon / kT)

# Thermal electrons in four valleys, chemical potential at midgap.
density = 4 / np.pi**2 * quad(
    lambda k: k**2 / (np.exp((gap / 2 + A * k * k / mass) / kT) + 1), 0, 3)[0]
plasma = np.sqrt(4 * np.pi * COUL * 2 * density * 2 * A / (eps_inf * mass))
zone_L = np.sqrt(3) * np.pi / lattice
speed = np.sqrt(2 * K_th * sc.e / (mass * sc.m_e))

print("INPUTS (rough lead-selenide regime)")
print(f"gap = {gap:.3f} eV")
print(f"equal mass = {mass:.3f} m0")
print(f"temperature = {temperature:.0f} K; kT = {kT:.4f} eV")
print(f"dielectric constants: high {eps_inf:.0f}, static {eps_static:.0f}")
print(f"polar phonon energy = {phonon:.4f} eV")
print(f"lattice constant = {lattice:.3f} nm")
print(f"longitudinal/transverse mass = {mass_ratio:.2f}")
print(f"remote-band share of 1/m = {remote_share:.2f}")
print("IDEAL THRESHOLD")
print(f"threshold kinetic energy = {K_th:.4f} eV")
print(f"threshold / gap = {K_th / gap:.6f}")
print(f"least final kinetic energy = {E_final:.4f} eV")
print(f"each final particle = {E_final / 3:.5f} eV")
print(f"initial wavevector = {k_th:.4f} 1/nm")
print(f"each final wavevector = {np.linalg.norm(shares[0]):.4f} 1/nm")
print(f"momentum transfer = {q_th:.4f} 1/nm")
print(f"energy passed to pair = {K_th - E_final / 3:.5f} eV")
print(f"initial speed = {speed:.3e} m/s")
print(f"hole mass {heavy_hole:.2f} m0: threshold/gap = {K_uneq / gap:.4f}")
print("ENERGY BALANCE: K/gap, K (eV), surplus (eV)")
for x in (1.0, 1.4, 1.5, 1.6, 2.0):
    vec = np.array([np.sqrt(x * gap * mass / A), 0, 0])
    spare = x * gap - gap - least_energy(vec, [band] * 3)[0]
    print(f"  {x:.1f}  {x * gap:.4f}  {spare + 0.0:+.5f}")
print("PHASE SPACE (hbar^2/2m = gap = 1)")
for x, value in onset.items():
    print(f"  K/gap {x:.1f}: {value:.5f} (dimensionless)")
print(f"growth from 1.6 to 2.0 gap = {onset[2.0] / onset[1.6]:.2f}")
print("NEGLECTED EFFECTS")
print(f"exciton binding, frozen lattice = {1000 * binding:.3f} meV")
print(f"threshold with exciton, frozen lattice = {K_exc:.5f} eV")
for f, value in K_curved.items():
    print(f"remote share {f:.2f}: {value:.4f} eV = {value / gap:.3f} gap")
print(f"two-band only, one valley: least deficit = {min(deficits):.5f} eV, k to 50 1/nm")
print(f"lowest valley channel = {K_valley:.4f} eV = {K_valley / gap:.3f} gap")
print(f"three other valleys = {distinct:.4f} eV = {distinct / gap:.3f} gap")
print(f"phonon-emission width, 0 K = {1000 * phonon_width:.3f} meV")
warm = phonon_width * (1 + phonon_number)
print(f"phonon-emission width, {temperature:.0f} K = {1000 * warm:.3f} meV")
print(f"pair + one polar phonon emitted: onset = {gap + phonon:.4f} eV")
print(f"pair + one polar phonon absorbed: onset = {gap - phonon:.4f} eV")
print(f"thermal electron density = {density * 1e21:.3e} 1/cm3")
print(f"thermal plasma energy, frozen lattice = {1000 * plasma:.3f} meV")
print(f"threshold k / distance Gamma-L = {k_th / zone_L:.4f}")
print("checks complete")
```

It prints:

```
INPUTS (rough lead-selenide regime)
gap = 0.280 eV
equal mass = 0.070 m0
temperature = 300 K; kT = 0.0259 eV
dielectric constants: high 23, static 200
polar phonon energy = 0.0170 eV
lattice constant = 0.610 nm
longitudinal/transverse mass = 2.00
remote-band share of 1/m = 0.25
IDEAL THRESHOLD
threshold kinetic energy = 0.4200 eV
threshold / gap = 1.500000
least final kinetic energy = 0.1400 eV
each final particle = 0.04667 eV
initial wavevector = 0.8784 1/nm
each final wavevector = 0.2928 1/nm
momentum transfer = 0.5856 1/nm
energy passed to pair = 0.37333 eV
initial speed = 1.453e+06 m/s
hole mass 0.20 m0: threshold/gap = 1.2593
ENERGY BALANCE: K/gap, K (eV), surplus (eV)
  1.0  0.2800  -0.09333
  1.4  0.3920  -0.01867
  1.5  0.4200  -0.00000
  1.6  0.4480  +0.01867
  2.0  0.5600  +0.09333
PHASE SPACE (hbar^2/2m = gap = 1)
  K/gap 1.4: 0.00000 (dimensionless)
  K/gap 1.6: 0.01326 (dimensionless)
  K/gap 2.0: 0.33151 (dimensionless)
  K/gap 2.5: 1.32604 (dimensionless)
growth from 1.6 to 2.0 gap = 25.00
NEGLECTED EFFECTS
exciton binding, frozen lattice = 0.900 meV
threshold with exciton, frozen lattice = 0.41865 eV
remote share 1.00: 0.4200 eV = 1.500 gap
remote share 0.50: 0.4618 eV = 1.649 gap
remote share 0.25: 0.5369 eV = 1.917 gap
remote share 0.10: 0.6839 eV = 2.443 gap
two-band only, one valley: least deficit = 0.00402 eV, k to 50 1/nm
lowest valley channel = 0.3527 eV = 1.260 gap
three other valleys = 0.3640 eV = 1.300 gap
phonon-emission width, 0 K = 4.504 meV
phonon-emission width, 300 K = 9.347 meV
pair + one polar phonon emitted: onset = 0.2970 eV
pair + one polar phonon absorbed: onset = 0.2630 eV
thermal electron density = 8.255e+15 1/cm3
thermal plasma energy, frozen lattice = 3.760 meV
threshold k / distance Gamma-L = 0.0985
checks complete
```
